# Why tetrahedral sites have strong K pre-edges and octahedral sites weak ones

A transition-metal K-edge spectrum can begin with a small peak a few electronvolts below the main rise. The peak comes from lifting a 1s electron into empty d-like orbitals. For an ion with an empty d shell, its strength depends on the surroundings of the metal: four ligands in a tetrahedron make it strong, six in a regular octahedron leave it weak, and moving the metal off the centre of the octahedron strengthens it again. The d orbitals are present in every case, so the cage must change something else about them.

What it changes is their p character. An electric-dipole (E1) transition from an s orbital of an atom reaches its p orbitals and not its d orbitals. A pure 3d orbital can be reached from 1s by the weaker electric-quadrupole (E2) transition. Strong absorption therefore needs metal p mixed into the d-like orbitals. Symmetry decides whether this mixing is allowed, and a model of the bonds decides how large it is.

The model is a one-electron model with an empty d shell, counted for one spin. It leaves out multiplets, relativity, π bonding and transitions to neighbouring atoms, and it takes the dipole amplitude from metal p alone.

## What symmetry allows

A coupling between a p and a d orbital survives if some combination of products $p_i d_m$ is unchanged by every operation of the site group $G$. The number of independent couplings is

$$n=\frac{1}{|G|}\sum_{R\in G}\chi_p(R)\,\chi_d(R).$$

Here $\chi_p$ is the trace of $R$ acting on $(x,y,z)$. The d functions are the quadratic products of $x,y,z$ with $x^2+y^2+z^2$ removed, so $\chi_d(R)=\tfrac12[\chi_p(R)^2+\chi_p(R^2)]-1$.

For $T_d$, take the classes in the order $E,\,8C_3,\,3C_2,\,6S_4,\,6\sigma_d$. Then $\chi_p=(3,0,-1,-1,1)$ and $\chi_d=(5,-1,1,-1,1)$, which gives

$$n=\frac{15+0-3+6+6}{24}=1.$$

The p orbitals form the representation $T_2$, and the d orbitals split into $E+T_2$. The one allowed coupling joins the two $T_2$ sets. The e orbitals receive no p character, so the dipole peak requires holes in $t_2$.

For $O_h$, the operations pair up as $R$ and $iR$, with $i$ the inversion. Inversion reverses p and preserves d, so $\chi_p\chi_d$ has opposite signs for the two members of each pair, and $n=0$.

Removing the inversion is necessary for mixing, but it is not sufficient. The group $O$ contains the 24 proper rotations of the cube and no inversion. With classes $E,\,8C_3,\,3C_2,\,6C_4,\,6C_2'$ one has $\chi_p=(3,0,-1,1,-1)$ and $\chi_d=(5,-1,1,-1,1)$, so $n=(15+0-3-6-6)/24=0$. In this group p is $T_1$ and d is $E+T_2$, and nothing matches.

## How ligands mix p into d

Let each ligand $L$ carry one σ orbital. It lies in direction $\mathbf n$ from the metal, at distance $r$. Its hopping to $p_i$ is $V_p(r)\,n_i$ and its hopping to $d_m$ is $V_d(r)\,D_m(\mathbf n)$, where

$$D_{xy}=\sqrt3\,n_xn_y,\qquad D_{z^2}=\tfrac12(3n_z^2-1),\qquad D_{x^2-y^2}=\tfrac{\sqrt3}{2}(n_x^2-n_y^2),$$

and $D_{yz}$, $D_{zx}$ follow by permutation. The basis is taken as orthogonal. Put the d level at zero energy, the p level at $\Delta>0$ and the ligand level at $-\delta<0$.

For a state that is mainly $d_m$, with energy near zero, the ligand amplitude obeys $(0+\delta)c_L=V_dD_m$ to first order. The p amplitude then obeys $(0-\Delta)c_i=\sum_L V_pn_ic_L$. Hence

$$c_i=-\frac{W_{im}}{\Delta},\qquad W_{im}=\sum_L g(r_L)\,n_iD_m(\mathbf n_L),\qquad g=\frac{V_pV_d}{\delta}.$$

The ligands also mix the d orbitals among themselves, but the total p weight $P=\sum_{im}W_{im}^2/\Delta^2$ is the same for any orthonormal choice of the five orbitals.

**Tetrahedron.** The directions are $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. All four have $n_xn_yn_z=1/(3\sqrt3)$, so the contributions add:

$$W_{z,xy}=g\sum_L\sqrt3\,n_xn_yn_z=4g\,\frac{\sqrt3}{3\sqrt3}=\frac{4g}{3}.$$

The pairs $(x,yz)$ and $(y,zx)$ give the same value. A wrong pairing such as $(x,xy)$ contains $n_x^2n_y=n_y/3$, which sums to zero. Since $n_x^2=n_y^2=n_z^2=\tfrac13$, the functions $D_{z^2}$ and $D_{x^2-y^2}$ vanish at every ligand. Three equal couplings remain, and

$$P_{\rm tet}=\frac{3}{\Delta^2}\left(\frac{4g}{3}\right)^2=\frac{16}{3}\frac{g^2}{\Delta^2}.$$

**Regular octahedron.** Ligands come in pairs at $\mathbf n$ and $-\mathbf n$. The factor $n_i$ changes sign between them and $D_m$ does not, so $W=0$. Each ligand does mix p with d; opposite ligands cancel.

## Moving the metal off centre

Displace the metal by $u$ along $z$ in an octahedron of bond length $a$. The vector from metal to ligand becomes $a\mathbf n_0-u\hat{\mathbf z}$. Let $g(r)=g\,(a/r)^q$, so that $dg/dr=-qg/a$ at $r=a$, and keep terms linear in $u$.

The two axial ligands have $n_z=\pm1$, $D_{z^2}=1$ and distances $a\mp u$. They contribute $g(a-u)-g(a+u)=2qgu/a$ to $W_{z,z^2}$. The four equatorial ligands keep their distance to first order, but now have $n_z=-u/a$, with $D_{z^2}=-\tfrac12$. Each adds $gu/(2a)$. Together,

$$W_{z,z^2}=\frac{2(q+1)gu}{a}.$$

For $W_{x,zx}$ only the ligands near $\pm x$ have $n_x\neq0$. There $n_xD_{zx}=\sqrt3\,n_x^2n_z=-\sqrt3\,u/a$, and two ligands give

$$W_{x,zx}=W_{y,yz}=-\frac{2\sqrt3\,gu}{a}.$$

The displaced site has symmetry $C_{4v}$, which permits just these two kinds of coupling. Squaring and summing,

$$P_{\rm oct}(u)=\left[4(q+1)^2+24\right]\frac{g^2u^2}{a^2\Delta^2}.$$

The first term sits in the $e_g$ orbitals and the second in $t_{2g}$, so filling one set removes its share. The cancellation between opposite ligands fails in proportion to $u$, and the intensity is the square of that failure.

The quadratic law does not depend on weak hopping or on the direction of $\mathbf u$. Let $P_\Gamma(\mathbf u)$ be the total p weight in the $e_g$-derived or the $t_{2g}$-derived states. While a gap separates these states from the others, $P_\Gamma$ is a smooth function of $\mathbf u$. Applying an operation of $O_h$ to the displacement merely rotates or reflects the whole problem, so $P_\Gamma(R\mathbf u)=P_\Gamma(\mathbf u)$. Inversion removes odd powers, and $P_\Gamma(0)=0$. The leading term is thus $\sum_{ij}M_{ij}u_iu_j$. The reflection $x\to-x$ forces $M_{xy}=M_{xz}=0$, the other reflections remove $M_{yz}$, and exchanging axes makes the diagonal elements equal. What remains is a constant times $u^2$, with corrections of order $u^4$.

If the displacement is random, from disorder or from vibration slow enough to be treated as frozen during absorption, $u^2$ is replaced by its mean $\langle u^2\rangle$. A site that is centrosymmetric on average can therefore still show some dipole intensity.

## From p weight to intensity

The light, with polarization $\boldsymbol\varepsilon$ and wavevector $\mathbf k\perp\boldsymbol\varepsilon$, acts through $\boldsymbol\varepsilon\cdot\mathbf p\,(1+i\mathbf k\cdot\mathbf r+\dots)$, where $\mathbf p$ is here the momentum. For a local potential, $[H,\boldsymbol\varepsilon\cdot\mathbf r]=-(i\hbar/m)\,\boldsymbol\varepsilon\cdot\mathbf p$, so the first term has the matrix element $im\omega\langle\boldsymbol\varepsilon\cdot\mathbf r\rangle$.

Split the second term into parts symmetric and antisymmetric in $\boldsymbol\varepsilon$ and $\mathbf k$. The antisymmetric part is proportional to a component of angular momentum and gives zero on an s orbital. The symmetric part is $\tfrac i2[(\boldsymbol\varepsilon\cdot\mathbf p)(\mathbf k\cdot\mathbf r)+(\boldsymbol\varepsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)]$. Its bracket equals $(im/\hbar)[H,(\boldsymbol\varepsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf r)]$. Apart from the common factor $im\omega$, the amplitude is

$$\left\langle\,\boldsymbol\varepsilon\cdot\mathbf r+\tfrac i2(\boldsymbol\varepsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf r)\right\rangle.$$

Intensities below are squares of this amplitude, in Å$^2$, averaged over orientations as in a powder.

*Dipole part.* The angular functions of s and $p_i$ are $1/\sqrt{4\pi}$ and $\sqrt{3/4\pi}\,n_i$, and the angular integral of $n_in_j$ is $4\pi\delta_{ij}/3$. With $u_{nl}$ denoting $r$ times the radial function,

$$\langle 1s|r_j|p_i\rangle=\frac{R_1}{\sqrt3}\,\delta_{ij},\qquad R_1=\int u_{1s}\,r\,u_{4p}\,dr.$$

Averaging over polarization turns $|\sum_i\varepsilon_ic_i|^2$ into $\tfrac13\sum_i|c_i|^2$. Summed over the d-like states, $I_{E1}=R_1^2P/9$.

*Quadrupole part.* The sum over all five d orbitals does not depend on orientation, so take $\boldsymbol\varepsilon$ along $x$ and $\mathbf k$ along $z$. The operator $r^2n_xn_z$ then reaches only $d_{zx}=\sqrt{15/4\pi}\,n_zn_x$. The angular integral of $n_x^2n_z^2$ is $4\pi/15$, so the matrix element is $R_2/\sqrt{15}$ with $R_2=\int u_{1s}r^2u_{3d}\,dr$. Including the factor $(k/2)^2$,

$$I_Q=\frac{k^2R_2^2}{60}.$$

This takes the d orbitals as pure; the d weight they lose to the ligands is neglected in $I_Q$.

*Interference.* A cross term would be linear in $u$. It contains the orientational average of $\varepsilon_i^*\varepsilon_jk_l$, which must be proportional to the antisymmetric tensor $\epsilon_{ijl}$. The quadrupole matrix element is symmetric in $j$ and $l$, so the product vanishes. For the powder,

$$I(u)=I_Q+A u^2+O(u^4).$$

The octahedral peak is weak at $u=0$, not absent.

## A site with numbers

Take $a=2.0$ Å for the octahedron and 1.8 Å for the tetrahedron. At 2.0 Å let $V_p=3.0$ eV and $V_d=1.2$ eV, falling as $r^{-2}$ and $r^{-4}$, so $q=6$. With $\delta=6.0$ eV and $\Delta=12.0$ eV, the octahedral coupling is $g=3.0\times1.2/6.0=0.60$ eV. At the shorter bond it is $0.60\,(2.0/1.8)^6=1.13$ eV.

For the tetrahedron, perturbation theory gives $P=\tfrac{16}{3}(1.129/12.0)^2=0.047$. Diagonalizing the full model gives 0.026, little more than half. The reason can be found from one row of $T_2$. On the four ligands $D_{xy}=n_z$, so $p_z$ and $d_{xy}$ couple to the same ligand combination. Since $\sum_Ln_z^2=\tfrac43$, the squared couplings are $t_p^2=\tfrac43V_p^2=18.3$ eV$^2$ and $t_d^2=\tfrac43V_d^2=4.46$ eV$^2$ at 1.8 Å. The three amplitude equations,

$$Ec_d=t_dc_L,\qquad (E-\Delta)c_p=t_pc_L,\qquad (E+\delta)c_L=t_dc_d+t_pc_p,$$

give

$$\frac{c_L}{c_d}=\frac{t_d}{\delta+E+t_p^2/(\Delta-E)},\qquad \frac{c_p}{c_d}=-\frac{t_p}{\Delta-E}\,\frac{c_L}{c_d},\qquad E=t_d\frac{c_L}{c_d}.$$

The solution is $E\approx0.55$ eV. The denominator of $c_L/c_d$ is then $6.0+0.55+1.60\approx8.1$ eV instead of 6.0 eV: the d level has moved up, and the p orbital pushes the ligand level down. With $c_L/c_d\approx0.26$ and $c_p/c_d\approx-0.097$, the normalized p weight is $0.0094/(1+0.0094+0.067)\approx0.0087$ per $t_2$ orbital, as in the full diagonalization. Less than one per cent of p character per orbital is enough to produce the strong peak.

For the displaced octahedron, perturbation theory gives $P/u^2=220\,[0.60/(2.0\times12.0)]^2=0.138$ Å$^{-2}$, and the full model gives 0.076 Å$^{-2}$. The full values are used below.

The radial integrals come from an electron in the model potential energy

$$V(r)=-\frac{e^2}{4\pi\epsilon_0r}\left[z+\frac{Z-z}{(1+r/b)^2}\right],\qquad Z=22,\quad z=3,\quad b=0.25\ \text{Å}.$$

They are $R_1=3.15\times10^{-3}$ Å and $R_2=1.995\times10^{-4}$ Å$^2$. The photon energy, 4752 eV in this model, corresponds to $k=2.408$ Å$^{-1}$. The 4p–3d gap of this free ion is 9.7 eV; the site parameter $\Delta$ was chosen separately. The strengths are

$$I_Q=\frac{(2.408)^2(1.995\times10^{-4})^2}{60}\approx3.85\times10^{-9}\ \text{Å}^2,$$

$$I_{E1}^{\rm tet}=\frac{(3.15\times10^{-3})^2}{9}\times0.0261\approx2.9\times10^{-8}\ \text{Å}^2.$$

The tetrahedral dipole strength is about 7.5 times the quadrupole strength. Both sites have the quadrupole part, so the total peak is about 8.5 times that of the centred octahedron. Symmetry fixes which site has a dipole part, but it does not fix this ratio. The shorter bond matters: in perturbation theory it raises the tetrahedral strength by $(1.129/0.60)^2\approx3.5$.

For the displaced octahedron, $A=1.10\times10^{-6}\times0.0758=8.3\times10^{-8}$. The ratio of dipole to quadrupole strength changes with displacement as follows.

| $u$ (Å) | full model | quadratic law |
|---|---|---|
| 0.05 | 0.054 | 0.054 |
| 0.10 | 0.220 | 0.217 |
| 0.20 | 0.921 | 0.868 |

Doubling a small displacement quadruples the added intensity. At 0.20 Å the full result is already about 6% above the quadratic law, which marks where the higher powers of $u$ begin to count. The quadratic law puts equality of the two strengths at $u_c=\sqrt{I_Q/A}=0.215$ Å; the full model puts it at 0.208 Å. These values belong to the chosen parameters. The accompanying numerical check tests the selection rules, the mixing formulas, the independence of direction and the powder factors.

## What the check program prints

The Python program itself is not reproduced here. It printed:

```
Allowed p-d couplings: Td, Oh, O, C4v = 1 0 0 2
Oh couplings linear in displacement = 2
Bond lengths: octahedral 2.0, tetrahedral 1.8 angstrom
Hoppings at 2.0 angstrom: V_p = 3.0, V_d = 1.2 eV
Decay powers: V_p 2, V_d 4, g 6
Gaps: Delta = 12.0, delta = 6.0 eV
g octahedral = 0.6000 eV, g tetrahedral = 1.1290 eV
Td coupling 4g/3 = 1.5053 eV
Td p weight, total, perturbation = 0.04721
Td p weight, total, full = 0.02613
Td p weight per t2 orbital, full = 0.00871
Td p weight per e orbital, full = 4.7e-66
Oh p weight at u = 0, full = 2.3e-32
Slope of W(z,z2) = 4.2000 eV/angstrom
Slope of W(x,zx) = -1.0392 eV/angstrom
P/u^2, perturbation = 0.13750 angstrom^-2
P/u^2, full = 0.07581 angstrom^-2
e_g share of displaced-site p weight, full = 0.8734
P(0.02 angstrom)/P(0.01 angstrom), full = 4.0017
Potential: Z = 22, tail charge = 3, b = 0.25 angstrom
Photon energy E_3d - E_1s = 4751.7 eV
Free-ion model gap E_4p - E_3d = 9.72 eV
Photon wavenumber k = 2.4080 angstrom^-1
R1 = 3.1475e-03 angstrom
R2 = 1.9952e-04 angstrom^2
R1^2/9 = 1.1008e-06 angstrom^2
Quadrupole strength I_Q = 3.8472e-09 angstrom^2
Td dipole strength = 2.8760e-08 angstrom^2
Td dipole / quadrupole = 7.48
Td total / centred Oh total = 8.48
A = dipole strength / u^2 = 8.3448e-08 (dimensionless)
u = 0.05 angstrom: dipole/I_Q full = 0.054, A u^2/I_Q = 0.054
u = 0.10 angstrom: dipole/I_Q full = 0.220, A u^2/I_Q = 0.217
u = 0.20 angstrom: dipole/I_Q full = 0.921, A u^2/I_Q = 0.868
Crossover u_c, quadratic law = 0.2147 angstrom
Crossover u_c, full model = 0.2079 angstrom
no test failed
```
